**Flat and stationary starts of the Edwards-Wilkinson interface**

For relaxation coefficient \(\nu\) and noise strength \(D\), the variance of the local height increment after time \(t\) is \(V_{\rm flat}=D\sqrt{2t/(\pi\nu)}\) from a flat start and \(V_{\rm stat}=2D\sqrt{t/(\pi\nu)}\) from a stationary one, a ratio of \(\sqrt2\). The program asserts these formulas against real-space covariance matrices and quadrature, and asserts the flat variance and the ratio against a seeded stochastic simulation. The matrices give a ratio of 1.4138 and the simulation gives 1.429. The program also asserts the identity \(V_{\rm stat}(t)=2V_{\rm flat}(t/2)\), the ratios for three other linear growth laws, and the limits set by a finite ring and by the lattice spacing. For a silicon step with rough typical inputs, the output shows variances of 104 and 146 nm² after 1 s. For an infinitely long step between neighbours that exchange no atoms, slow terrace diffusion, whose exchange factor is asserted against a finite-difference solution, lowers the stationary variance by 10 % for a kinetic length of 10 µm and by 29 % for 1 µm, and raises the ratio to 1.47 and 1.53.

## Verification by program

```python
"""
Result under test: for the one-dimensional Edwards-Wilkinson equation
    dh/dt = nu h_xx + eta,  <eta eta'> = 2 D delta(x-x') delta(t-t'),
the variance of h(x,t)-h(x,0) is
    V_flat = D sqrt(2 t/(pi nu))   for a flat start,
    V_stat = 2 D sqrt(t/(pi nu))   for a stationary start,
so V_stat/V_flat = sqrt(2) on an infinite line.
Symbols: nu relaxation coefficient, D noise strength, t time, k wave number,
S(k) stationary spectrum, V_relax the part due to decay of initial roughness.
Example: a step on Si(111), D = mobility, nu = mobility*stiffness/(kB T).
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import expm, solve_banded

ROOT2 = np.sqrt(2.0)


def flat_formula(D, nu, t):
    return D * np.sqrt(2 * t / (np.pi * nu))


def stationary_formula(D, nu, t):
    return 2 * D * np.sqrt(t / (np.pi * nu))


def line_variances(spectrum, rate, t, length_scale=1.0):
    """Quadrature over k on a logarithmic grid: flat, stationary, relaxation."""
    u = np.linspace(-34, 34, 8001)
    k = np.exp(u) / length_scale
    S, w = spectrum(k), rate(k)
    weight = k * (u[1] - u[0]) / np.pi
    flat = np.sum(weight * S * -np.expm1(-2 * w * t))
    stat = np.sum(weight * 2 * S * -np.expm1(-w * t))
    relax = np.sum(weight * S * np.expm1(-w * t) ** 2)
    return flat, stat, relax


def ring_variances(sites, spacing, D, nu, t):
    """Explicit mode sum on a lattice ring; the zero mode is returned apart."""
    length = sites * spacing
    n = np.arange(1, sites)
    lam = 4 / spacing**2 * np.sin(np.pi * n / sites) ** 2
    flat = np.sum(D / (nu * lam) * -np.expm1(-2 * nu * lam * t)) / length
    stat = np.sum(2 * D / (nu * lam) * -np.expm1(-nu * lam * t)) / length
    return flat, stat, 2 * D * t / length


# ---- Test: real-space covariance matrices, no Fourier modes ----
sites, nu0, D0, t0 = 200, 1.7, 0.6, 60.0
eye = np.eye(sites)
A = nu0 * (np.roll(eye, 1, axis=0) + np.roll(eye, -1, axis=0) - 2 * eye)
S_matrix = D0 * np.linalg.pinv(-A, rcond=1e-10, hermitian=True)


def matrix_variances(t, doublings=10):
    """Propagate the noise covariance by repeated doubling of the time."""
    dt = t / 2**doublings
    block = np.block([[-A, 2 * D0 * eye], [np.zeros_like(A), A.T]])
    big = expm(block * dt)
    E = big[sites:, sites:].T
    C = E @ big[:sites, sites:]
    for _ in range(doublings):
        C = C + E @ C @ E.T
        E = E @ E
    decay = (E - eye) @ S_matrix @ (E - eye).T
    return C[0, 0], decay[0, 0]


mat_flat, mat_relax = matrix_variances(t0)
mat_half, _ = matrix_variances(t0 / 2)
mat_stat = mat_flat + mat_relax
# lattice corrections are of relative order 1/(16 nu t), below 1e-3 here
assert abs(mat_flat / flat_formula(D0, nu0, t0) - 1) < 1e-3
assert abs(mat_stat / stationary_formula(D0, nu0, t0) - 1) < 1e-3
assert abs(mat_stat / (2 * mat_half) - 1) < 1e-8
theta = 0.5
mat_theta = mat_flat + theta * mat_relax
theta_factor = 1 + theta * (ROOT2 - 1)
assert abs(mat_theta / flat_formula(D0, nu0, t0) / theta_factor - 1) < 1e-3
r = np.arange(sites)
roughness = 2 * (S_matrix[0, 0] - S_matrix[0])
assert np.allclose(roughness, D0 / nu0 * r * (1 - r / sites), atol=1e-8)
sum_flat, sum_stat, sum_zero = ring_variances(sites, 1.0, D0, nu0, t0)
assert abs((sum_flat + sum_zero) / mat_flat - 1) < 1e-8
assert abs((sum_stat + sum_zero) / mat_stat - 1) < 1e-8

# ---- Test: stochastic simulation with flat and random-walk starts ----
rng = np.random.default_rng(12345)
samples, mc_sites, dt, steps = 400, 256, 0.1, 500
slopes = rng.standard_normal((samples, mc_sites))
slopes -= slopes.mean(axis=1, keepdims=True)
start = np.cumsum(slopes, axis=1)
h_flat, h_stat = np.zeros_like(start), start.copy()


def laplacian(h):
    return np.roll(h, 1, axis=1) + np.roll(h, -1, axis=1) - 2 * h


for _ in range(steps):
    kick = np.sqrt(2 * dt) * rng.standard_normal(start.shape)
    h_flat = h_flat + dt * laplacian(h_flat) + kick
    h_stat = h_stat + dt * laplacian(h_stat) + kick
mc_flat = np.mean(h_flat**2)
mc_stat = np.mean((h_stat - start) ** 2)
mc_ratio = mc_stat / mc_flat
# sampling error of each variance is one to two per cent
assert abs(mc_flat / flat_formula(1, 1, steps * dt) - 1) < 0.07
assert abs(mc_ratio - ROOT2) < 0.07

# ---- Test: continuum integrals and other linear growth classes ----
q_flat, q_stat, q_relax = line_variances(
    lambda k: D0 / (nu0 * k**2), lambda k: nu0 * k**2, t0)
assert abs(q_flat / flat_formula(D0, nu0, t0) - 1) < 1e-8
assert abs(q_stat / stationary_formula(D0, nu0, t0) - 1) < 1e-8
assert abs(q_relax / q_flat - (ROOT2 - 1)) < 1e-8
classes = [("k^4 rate, nonconserved noise", 4, 4, 3 / 8),
           ("k^4 rate, conserved noise", 2, 4, 1 / 8),
           ("|k|^3 rate, spectrum k^-2", 2, 3, 1 / 6)]
class_ratios = []
for name, p, z, beta in classes:
    f1, s1, _ = line_variances(lambda k: k**-p, lambda k: k**z, 1.0)
    f2, _, _ = line_variances(lambda k: k**-p, lambda k: k**z, 16.0)
    assert abs(np.log(f2 / f1) / np.log(16) - 2 * beta) < 1e-7
    assert abs(s1 / f1 - 2 ** (1 - 2 * beta)) < 1e-7
    class_ratios.append((name, beta, s1 / f1))

# ---- Test: finite ring and lattice limits ----
ring_rows = []
ring_sites = 20000
for tau in (0.01, 0.1, 1.0, 10.0):
    f, s, zero = ring_variances(ring_sites, 1.0, 1.0, 1.0, tau * ring_sites**2)
    ring_rows.append((tau, (s + zero) / (f + zero), s / f))
full = np.array([row[1] for row in ring_rows])
centred = np.array([row[2] for row in ring_rows])
assert np.all(full <= ROOT2 + 1e-9) and np.all(full >= 1)
assert np.all(np.diff(full) < 0) and full[-1] < 1.01
assert np.all(centred >= ROOT2) and abs(centred[-1] - 2) < 1e-9
f, s, zero = ring_variances(ring_sites, 1.0, 1.0, 1.0, 0.01)
early_ratio = (s + zero) / (f + zero)
assert 1 < early_ratio < 1.03

# ---- Worked example: rough typical values for a step on Si(111) ----
temperature = 1173.15                 # K
stiffness = 0.3                       # eV/nm
mobility = 5.0e4                      # nm^3/s
spacing = 0.384                       # nm, atomic spacing along the step
terrace = 1000.0                      # nm
step_length = 1.0e4                   # nm
repulsion = 0.02                      # eV nm, energy per length = A/w^2
sublimation = 1.0e-4                  # layers per second
kT = constants.k * temperature / constants.e
nu = mobility * stiffness / kT
t_main = 1.0
ell = np.sqrt(nu * t_main)


def step_spectrum(k):
    return kT / (stiffness * k**2)


V_flat = flat_formula(mobility, nu, t_main)
V_stat = stationary_formula(mobility, nu, t_main)
ex_flat, ex_stat, _ = line_variances(
    step_spectrum, lambda k: nu * k**2, t_main, ell)
assert abs(ex_flat / V_flat - 1) < 1e-8 and abs(ex_stat / V_stat - 1) < 1e-8
# mobility read from stationary data with the flat-start formula
wrong_mobility = ex_stat**2 * np.pi * stiffness / (2 * kT * t_main)
assert abs(wrong_mobility / mobility - 2) < 1e-7

# finite length and atomic spacing
n_atoms = round(step_length / spacing)
f, s, zero = ring_variances(n_atoms, spacing, mobility, nu, t_main)
finite_change = (s + zero) / V_stat - 1
assert abs(finite_change) < 1e-3


# slow terrace diffusion: factor that lowers the exchange rate of mode k
def exchange_factor(k, d, w):
    x = k * d * np.tanh(k * w)
    return x / (1 + x)


def exchange_by_differences(k, d, w, cells=4000):
    """Solve u''=k^2 u on the terrace with exchange at 0, no flux at w."""
    g = w / cells
    bands = np.zeros((3, cells + 1))
    bands[0, 1:] = 1 / g
    bands[2, :-1] = 1 / g
    bands[1] = -2 / g - k**2 * g
    bands[1, 0] = -1 / d - 1 / g - k**2 * g / 2
    bands[1, -1] = -1 / g - k**2 * g / 2
    rhs = np.zeros(cells + 1)
    rhs[0] = -1 / d
    return 1 - solve_banded((1, 1), bands, rhs)[0]


for k_test in (2e-4, 1 / ell, 1e-2):
    for d_test in (1.0e3, 1.0e4):
        direct = exchange_by_differences(k_test, d_test, terrace)
        assert abs(direct / exchange_factor(k_test, d_test, terrace) - 1) < 1e-4

diffusion_rows = []
for d in (1.0e4, 1.0e3):
    f, s, _ = line_variances(
        step_spectrum,
        lambda k: nu * k**2 * exchange_factor(k, d, terrace), t_main, ell)
    assert s / f > ROOT2 and s < V_stat
    diffusion_rows.append((d, f, s, s / f))

# elastic neighbours: curvature of the energy of a step between two others
x, w, a = sp.symbols("x w a", positive=True)
energy = a / (w + x) ** 2 + a / (w - x) ** 2
curvature_symbolic = sp.diff(energy, x, 2).subs(x, 0)
assert sp.simplify(curvature_symbolic - 12 * a / w**4) == 0
curvature = 12 * repulsion / terrace**4
elastic_ratio = curvature * ell**2 / stiffness
slope_squared = kT / (stiffness * ell)

# ---- Output ----
print("Tests on round parameters")
print(f"matrix test: nu={nu0}, D={D0}, t={t0}, sites={sites} (model units)")
print(f"matrix V_flat, V_stat = {mat_flat:.5f}, {mat_stat:.5f}")
print(f"matrix ratio = {mat_stat / mat_flat:.5f}; sqrt(2) = {ROOT2:.5f}")
print(f"matrix 2*V_flat(t/2) = {2 * mat_half:.5f}")
print(f"partly rough start theta={theta}: factor = {mat_theta/mat_flat:.5f}")
print(f"simulation V_flat, V_stat = {mc_flat:.3f}, {mc_stat:.3f}")
print(f"simulation ratio = {mc_ratio:.3f}")
print(f"continuum V_relax/V_flat = {q_relax / q_flat:.6f}")
for name, beta, ratio in class_ratios:
    print(f"{name}: beta = {beta:.4f}, ratio = {ratio:.5f}")
print("Ring: nu t/L^2, ratio, ratio with spatial mean removed")
for tau, r_full, r_centred in ring_rows:
    print(f"  {tau:6.2f}  {r_full:.5f}  {r_centred:.5f}")
print(f"lattice, nu t/a^2 = 0.01: ratio = {early_ratio:.5f}")
print("Example: step on Si(111), rough typical inputs")
print(f"temperature = {temperature:.2f} K, kB T = {kT:.5f} eV")
print(f"stiffness = {stiffness} eV/nm, mobility = {mobility:.1e} nm^3/s")
print(f"terrace width = {terrace:.0f} nm, length = {step_length:.0f} nm")
print(f"atomic spacing = {spacing} nm, repulsion A = {repulsion} eV nm")
print(f"nu = {nu:.4e} nm^2/s, D/nu = {kT / stiffness:.4f} nm")
print(f"a^2/nu = {spacing**2 / nu:.2e} s, L^2/nu = {step_length**2/nu:.0f} s")
print("t (s), V_flat (nm^2), V_stat (nm^2), rms flat (nm), rms stat (nm)")
for t in (0.01, 0.1, 1.0):
    vf, vs = flat_formula(mobility, nu, t), stationary_formula(mobility, nu, t)
    print(f"  {t:5.2f}  {vf:8.3f}  {vs:8.3f}  {vf**0.5:7.3f}  {vs**0.5:7.3f}")
print(f"variance ratio = {ex_stat / ex_flat:.5f}")
print(f"rms ratio = {np.sqrt(ex_stat / ex_flat):.5f}")
print(f"V_relax at 1 s = {V_stat - V_flat:.3f} nm^2")
print(f"mobility from wrong formula = {wrong_mobility:.3e} nm^3/s")
print("Neglected effects at t = 1 s")
print(f"sqrt(nu t) = {ell:.1f} nm")
print(f"finite length and spacing: V_stat change = {finite_change:.1e}")
for d, f, s, ratio in diffusion_rows:
    print(f"kinetic length {d:.0f} nm: V_flat = {f:.2f}, V_stat = {s:.2f} nm^2")
    print(f"  ratio = {ratio:.4f}, V_stat change = {100*(s/V_stat-1):.1f} %")
print(f"elastic/stiffness restoring force = {elastic_ratio:.1e}")
print(f"rms displacement/terrace width = {V_stat**0.5 / terrace:.4f}")
print(f"mean square slope over sqrt(nu t) = {slope_squared:.2e}")
print(f"edge-diffusion suppression (a^2/(nu t)) = {(spacing/ell)**2:.1e}")
print(f"sublimation {sublimation:.0e} layers/s: drift = "
      f"{sublimation * terrace * t_main:.2f} nm")
print("all tests passed")
```

Output:

```
Tests on round parameters
matrix test: nu=1.7, D=0.6, t=60.0, sites=200 (model units)
matrix V_flat, V_stat = 2.84321, 4.01968
matrix ratio = 1.41378; sqrt(2) = 1.41421
matrix 2*V_flat(t/2) = 4.01968
partly rough start theta=0.5: factor = 1.20689
simulation V_flat, V_stat = 5.588, 7.984
simulation ratio = 1.429
continuum V_relax/V_flat = 0.414214
k^4 rate, nonconserved noise: beta = 0.3750, ratio = 1.18921
k^4 rate, conserved noise: beta = 0.1250, ratio = 1.68179
|k|^3 rate, spectrum k^-2: beta = 0.1667, ratio = 1.58740
Ring: nu t/L^2, ratio, ratio with spatial mean removed
    0.01  1.41421  1.55277
    0.10  1.28730  1.97699
    1.00  1.04000  2.00000
   10.00  1.00415  2.00000
lattice, nu t/a^2 = 0.01: ratio = 1.00990
Example: step on Si(111), rough typical inputs
temperature = 1173.15 K, kB T = 0.10109 eV
stiffness = 0.3 eV/nm, mobility = 5.0e+04 nm^3/s
terrace width = 1000 nm, length = 10000 nm
atomic spacing = 0.384 nm, repulsion A = 0.02 eV nm
nu = 1.4838e+05 nm^2/s, D/nu = 0.3370 nm
a^2/nu = 9.94e-07 s, L^2/nu = 674 s
t (s), V_flat (nm^2), V_stat (nm^2), rms flat (nm), rms stat (nm)
   0.01    10.357    14.647    3.218    3.827
   0.10    32.751    46.317    5.723    6.806
   1.00   103.568   146.468   10.177   12.102
variance ratio = 1.41421
rms ratio = 1.18921
V_relax at 1 s = 42.899 nm^2
mobility from wrong formula = 1.000e+05 nm^3/s
Neglected effects at t = 1 s
sqrt(nu t) = 385.2 nm
finite length and spacing: V_stat change = -6.2e-08
kinetic length 10000 nm: V_flat = 89.35, V_stat = 131.10 nm^2
  ratio = 1.4674, V_stat change = -10.5 %
kinetic length 1000 nm: V_flat = 68.33, V_stat = 104.45 nm^2
  ratio = 1.5287, V_stat change = -28.7 %
elastic/stiffness restoring force = 1.2e-07
rms displacement/terrace width = 0.0121
mean square slope over sqrt(nu t) = 8.75e-04
edge-diffusion suppression (a^2/(nu t)) = 9.9e-07
sublimation 1e-04 layers/s: drift = 0.10 nm
all tests passed
```
